# The U/4 error of spin-restricted mean-field theory for neutral defects

A supercell with a neutral defect that holds one unpaired electron can be run with equal spin occupations or with spin polarisation. The first choice is cheaper, and for the closed-shell host it does no harm. For the defect it changes the formation energy. If the electron sits in an isolated localised level with on-site repulsion $U$, spin-restricted Hartree-Fock theory places the neutral formation energy too high by $U/4$. Two derivations follow: one treats a single defect with half an electron of each spin, the other a distant pair of defects with whole electrons.

## The model and the formation energy

The level has one fixed orbital, with operators $c_\uparrow,c_\downarrow$ and $n_\sigma=c_\sigma^\dagger c_\sigma$:

$$H=\varepsilon(n_\uparrow+n_\downarrow)+U\,n_\uparrow n_\downarrow,\qquad U>0 .$$

Here $\varepsilon$ is measured from the valence-band edge, and $U$ is the repulsion at fixed nuclei. In a supercell Hartree-Fock run that treats the host electrons explicitly, the $U$ in the error formula is the unscreened self-repulsion of the orbital, provided both treatments use the same orbitals: the mean charge, and the host's response to it, are then the same with and without spin polarisation. In a periodic cell this also presumes that the $G=0$ divergence of the exchange energy is corrected. If that term is simply dropped in a $\Gamma$-point run, the error falls by about a quarter of the Madelung energy, $2.84\times14.4\ {\rm eV\,Å}/L$ for a cubic cell of side $L$, or about 0.9 eV at $L=10.9$ Å. Self-consistent orbitals shift the error away from exactly $U/4$. The restricted orbitals relax to reduce the self-repulsion left uncancelled, which lowers the error even without a host: for the hydrogen atom it falls from $U/4=4.25$ eV to 3.87 eV. Spin polarisation of the other electrons lowers the polarised energy and so acts the other way. A screened $U$ belongs to an effective model of the level alone, and $U/4$ is then the mean-field error within that model. "Exact" below means exact for this model. With no, one or two electrons the exact energies are

$$E(0)=0,\qquad E(1)=\varepsilon,\qquad E(2)=2\varepsilon+U .$$

The one-electron state contains no $U$, because a single electron has no partner to repel.

Let the defect be neutral at $N=1$, so that its charge is $q=1-N$. The formation energy at Fermi energy $E_F$ is

$$E_f(q)=C+E(N)+qE_F ,$$

where $C$ collects the energy of the defect with an empty level, minus the host energy and the reservoir terms. The host and reservoirs are taken as closed-shell references with the same energy in both treatments. For $q=0$ the Fermi energy drops out, and the error in $E_f(0)$ equals the error in $E(1)$.

## First derivation: one defect, half an electron of each spin

A mean-field state fills its spin orbitals independently. Let $a$ and $b$ be the two orthogonal spin directions in which its one-particle density matrix is diagonal, with occupations $p_a$ and $p_b$. Independence means

$$\langle n_an_b\rangle=p_ap_b .$$

These directions may be used in $H$ whatever they are. Since $n_\sigma^2=n_\sigma$, the total number $\hat N=n_\uparrow+n_\downarrow$ obeys $\hat N^2=\hat N+2n_\uparrow n_\downarrow$, so

$$n_\uparrow n_\downarrow=\tfrac12\hat N(\hat N-1),$$

which does not depend on the spin axis.

For one electron on average, $p_a+p_b=1$. Write $p_a=(1+m)/2$ and $p_b=(1-m)/2$, where $0\le m\le1$ is the spin polarisation. Then

$$E_{\rm MF}(m)=\varepsilon+Up_ap_b=\varepsilon+\frac U4(1-m^2).$$

The spin restriction sets $m=0$, hence

$$\boxed{E_R(1)-E(1)=\frac U4 .}$$

At $m=1$ the mean-field energy is exact. The restriction therefore picks the highest energy on this curve.

The origin of the error shows in two ways. First, the restricted state is a mixture: two independent occupations of $1/2$ make the site empty with probability $1/4$, singly occupied with probability $1/2$, and doubly occupied with probability $1/4$. Its energy is

$$\tfrac14\cdot0+\tfrac12\,\varepsilon+\tfrac14(2\varepsilon+U)=\varepsilon+\tfrac U4 .$$

The average electron number is right, but a quarter of the mixture pays for a repulsion that one electron cannot have.

Second, the mean-field repulsion splits into Hartree and exchange parts. With $N=p_a+p_b$,

$$Up_ap_b=\frac U2N^2-\frac U2(p_a^2+p_b^2).$$

At $N=1$ the Hartree term is $U/2$, pure self-repulsion. Exchange gives $-U/2$ for a polarised electron and cancels it. For two halves it gives $-\frac U2(\frac14+\frac14)=-U/4$, and half of the self-repulsion remains.

There is a practical consequence. The slope $dE_{\rm MF}/dm=-Um/2$ vanishes at $m=0$, and equal occupations produce equal potentials $\varepsilon+U/2$ for both spins. The two spin levels are then degenerate. If a self-consistent run fills degenerate levels equally, it keeps no moment when it starts without one, even if polarisation is allowed. Such a run should be given a moment, either in its starting density or by fixing whole occupations. With Fermi smearing of width $\sigma$ the two levels are split by $Um$ and the self-consistent moment obeys $m=\tanh(Um/4\sigma)$. For $\sigma<U/4$ the point $m=0$ is unstable and a small starting moment grows, though not fully to 1: $U=0.7$ eV and $\sigma=0.1$ eV give $m=0.92$ and leave 0.026 eV of the error. For $\sigma>U/4$ any starting moment collapses to zero.

## Second derivation: two distant defects, whole electrons

Half-filled spin orbitals can be avoided. Take two identical defects with orbital operators $a_\sigma$ and $b_\sigma$, two electrons in all, and a hopping term

$$T=-t\sum_\sigma(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma),\qquad t>0 .$$

The limit $t\to0$ isolates the defects.

**Exact energy.** Define one covalent and one ionic singlet,

$$|c\rangle=\frac{a_\uparrow^\dagger b_\downarrow^\dagger+b_\uparrow^\dagger a_\downarrow^\dagger}{\sqrt2}|0\rangle,\qquad
|i\rangle=\frac{a_\uparrow^\dagger a_\downarrow^\dagger+b_\uparrow^\dagger b_\downarrow^\dagger}{\sqrt2}|0\rangle .$$

Without hopping their energies are $2\varepsilon$ and $2\varepsilon+U$. Moving either electron of a doubly occupied site gives

$$T\,a_\uparrow^\dagger a_\downarrow^\dagger|0\rangle=-t\,(b_\uparrow^\dagger a_\downarrow^\dagger+a_\uparrow^\dagger b_\downarrow^\dagger)|0\rangle=-\sqrt2\,t\,|c\rangle ,$$

and the same result follows from $b_\uparrow^\dagger b_\downarrow^\dagger|0\rangle$. Adding the two and dividing by $\sqrt2$ gives $T|i\rangle=-2t|c\rangle$. With $E=2\varepsilon+x$, the two-state problem reads

$$x(x-U)=4t^2,\qquad x=\frac{U-\sqrt{U^2+16t^2}}2$$

for the lower root, which is negative. The other states lie higher: the triplets stay at $x=0$, and the ionic state with a minus sign stays at $x=U$, since its two hopping contributions cancel.

**Restricted energy.** A restricted determinant puts both electrons in one orbital, created by $d_\sigma^\dagger=\cos\theta\,a_\sigma^\dagger+\sin\theta\,b_\sigma^\dagger$. A relative phase would only weaken the gain from hopping, so real coefficients suffice. Each electron has hopping energy $-2t\sin\theta\cos\theta=-t\sin2\theta$. Both are on the first site with probability $\cos^4\theta$, and both on the second with probability $\sin^4\theta$. With $s=\sin2\theta$ and $\cos^4\theta+\sin^4\theta=1-s^2/2$,

$$E_R^{\rm pair}=2\varepsilon-2ts+U\left(1-\frac{s^2}2\right).$$

This is concave in $s$, so its minimum lies at an end of the range $-1\le s\le1$. For $t>0$ that end is $s=1$, the evenly shared orbital, and

$$E_R^{\rm pair}=2\varepsilon-2t+\frac U2 .$$

Subtracting the exact energy and dividing by two gives the error per defect:

$$\Delta(t)=\frac{\sqrt{U^2+16t^2}}4-t .$$

As $t\to0$ this becomes $U/4$, the result of the first derivation. For $t\ll U$, expanding the root gives $\Delta\simeq U/4-t+2t^2/U$. For $t\gg U$ it gives $\Delta\simeq U^2/(32t)$, so the error fades when the electrons are truly shared.

## What each derivation assumes

The first derivation needs one defect and an odd electron number, and it must allow fractional occupations. Its restricted state is not a single determinant. The second uses a proper determinant with an even electron number, but needs a second defect and the limit of vanishing coupling. It also leaves out the Coulomb repulsion $U'$ between an electron on one defect and an electron on the other. At $t=0$ the covalent state then costs $U'$ and the evenly shared determinant $(U+U')/2$, so the error per defect is $(U-U')/4$. Since $U'$ falls only as the inverse distance, $U/4$ is reached slowly, long after $t$ has become negligible.

The two pictures agree on each site. At $s=1$ the determinant is

$$\tfrac12(a_\uparrow^\dagger a_\downarrow^\dagger+b_\uparrow^\dagger b_\downarrow^\dagger+a_\uparrow^\dagger b_\downarrow^\dagger+b_\uparrow^\dagger a_\downarrow^\dagger)|0\rangle .$$

Its four terms leave the second site in four mutually orthogonal states. Seen from the first site alone, they form a mixture with weight $1/4$ each: doubly occupied, empty, spin up, spin down. This is the mixture of the first derivation.

Both derivations assume a fixed orbital and the Hartree-Fock form of exchange. Restricted open-shell theory, which places one whole electron in one spin orbital, corresponds to $m=1$ and has no such error for the single site. A semilocal density functional treats self-repulsion differently, so $U/4$ cannot be carried over to it as a correction. There the cost of the restriction has to be found by comparing a restricted with a polarised run.

## Charge-transition levels and lattice relaxation

For general $N$ the restricted occupations are $N/2$ each, so

$$E_R(N)=\varepsilon N+\frac U4N^2 .$$

This gives $0$ and $2\varepsilon+U$ at $N=0$ and $2$, both exact. Of the three charge states, only the neutral one is wrong. Equating formation energies of neighbouring charge states places the level $(+/0)$ at $E(1)-E(0)$ and $(0/-)$ at $E(2)-E(1)$. The restriction thus raises the first by $U/4$ and lowers the second by $U/4$, and their spacing shrinks from $U$ to $U/2$.

Now let the level occupation push on a lattice displacement $Q$, which adds $-gQN+\frac12KQ^2$. Setting the derivative to zero gives $Q=gN/K$, and inserting this gives an energy gain

$$-\frac{g^2N^2}{2K}=-RN^2,\qquad R=\frac{g^2}{2K}.$$

Both treatments have the same average $N$. If $U$ does not depend on $Q$, as assumed here, they relax equally and the neutral error remains $U/4$. The exact levels become

$$E_{+/0}=\varepsilon-R,\qquad E_{0/-}=(2\varepsilon+U-4R)-(\varepsilon-R)=\varepsilon+U-3R .$$

Their spacing is $U-2R$, while the restricted spacing is $U/2-2R$. The spacing of relaxed levels must therefore not be used as $U$ in the error formula. Host electrons act in the same way as far as they follow only the mean charge: that part of their response reduces the spacing but not the error.

If $U/4<R<U/2$, the exact spacing is positive and the restricted one negative. The restricted theory then predicts that the neutral state is stable at no Fermi energy, a false negative-$U$ defect.

## Numbers for an effective model with silicon-like levels

Take $\varepsilon=0.4$ eV, $U=0.7$ eV, $g=1$ eV/Å, $K=5$ eV/Å² and the round offset $C=2$ eV. Then $R=1/(2\times5)=0.1$ eV, and the neutral defect relaxes by $1/5=0.2$ Å in both treatments. The formation energies are

$$E_f(0)=2+0.4-0.1=2.300\ {\rm eV},\qquad E_{f,R}(0)=2.300+\frac{0.7}4=2.475\ {\rm eV}.$$

The error is 0.175 eV, or 0.0064 hartree. It belongs to the effective model, whose $U$ is a screened value chosen to give realistic levels. A full Hartree-Fock supercell run contains the unscreened repulsion, which is much larger than 0.7 eV, and its restricted error is much larger too. The levels move from 0.300 and 0.800 eV to 0.475 and 0.625 eV, and the neutral window narrows from 0.50 to 0.15 eV. At $E_F=0.4$ eV, for example, the positive state costs $2+0.4=2.4$ eV. It lies above the exact neutral state but below the restricted one, so the restriction changes the predicted charge.

With a softer lattice, $K=2.5$ eV/Å² and all else fixed, $R=0.2$ eV lies between $U/4=0.175$ eV and $U/2=0.35$ eV. The exact spacing is $0.7-0.4=0.30$ eV and the restricted one $0.35-0.4=-0.05$ eV: the false negative $U$ appears.

If neutral defects are dilute and in equilibrium, their concentration is proportional to $\exp(-E_f/k_BT)$. At 1000 K, where $k_BT=0.0862$ eV, the restricted energy lowers it by a factor $\exp(0.175/0.0862)\approx7.6$, with chemical potentials and prefactors held fixed. The twofold spin degeneracy is a separate matter: it lowers the neutral free energy by $k_BT\ln2=0.060$ eV, and this amount must be subtracted from either energy.

## When the level is not isolated

Let the defect orbital couple with strength $V$ to a filled host orbital at energy $v$ and an empty one at $w$, with $v<\varepsilon$ and $w>\varepsilon+U/2$. The host orbitals carry no repulsion.

In the exact ground state the defect electron can hop to $w$, at a cost $w-\varepsilon$. One host electron, of opposite spin, can hop onto the defect, at a cost $\varepsilon+U-v$; the other is blocked by the Pauli principle. Second-order perturbation theory gives

$$\delta E=-\frac{V^2}{w-\varepsilon}-\frac{V^2}{\varepsilon+U-v}.$$

In the restricted theory the occupations per spin are $1,\frac12,0$, and the defect level lies at $\varepsilon+U/2$. Mixing two orbitals a gap $D$ apart by a small angle $\phi$, with occupation difference $f$, changes the energy per spin by $f(D\phi^2-2V\phi)$. The minimum, at $\phi=V/D$, is $-fV^2/D$. The site occupation changes by order $\phi^2$, so its feedback on the potential enters the energy at order $V^4$. Both pairs of orbitals have $f=\frac12$, and two spins give

$$\delta E_R=-\frac{V^2}{w-\varepsilon-U/2}-\frac{V^2}{\varepsilon+U/2-v}.$$

Both denominators are smaller than the exact ones, so the restricted energy falls further. To second order, the error $U/4+\delta E_R-\delta E$ is below $U/4$.

For illustrative values $v=-3$ eV, $w=4$ eV and $V=0.5$ eV, the change is

$$0.25\left(\frac1{3.6}-\frac1{3.25}+\frac1{4.1}-\frac1{3.75}\right)=-0.013\ {\rm eV}.$$

This predicts an error of 0.162 eV; the full solution of the three-orbital model gives 0.1625 eV. At $V=1$ eV the full solution gives 0.132 eV, whereas second order would give 0.122 eV, so higher orders matter there. Coupling to a neighbouring defect also lowers the error, but at first order in $t$: $t=0.02$ eV brings the error per defect to 0.156 eV.

A dangling bond in silicon has levels very roughly 0.3 and 0.8 eV above the valence edge, in a gap of about 1.1 eV, and the parameters were chosen to match this. The levels do not fix $U$ and $R$ separately, so the division into 0.7 and 0.1 eV is a choice, and $C$ is not a silicon value. The real orbital spreads onto neighbouring atoms, which breaks the assumption of isolation. Within the three-orbital model, the couplings considered reduce the error from 0.175 eV to between 0.16 and 0.13 eV, with $\varepsilon$ and $U$ held fixed. The equilibrium estimate at 1000 K also leaves out the change of the gap with temperature, and it does not apply to bonds left behind by growth or processing out of equilibrium. The computed values are collected in the numerical output below.

## Computed results

```
Level energy eps = 0.400 eV
Repulsion U = 0.700 eV
Lattice coupling g = 1.00 eV/angstrom
Lattice stiffness K = 5.00 eV/angstrom^2
Formation offset C = 2.000 eV; host gap = 1.10 eV
Exact energy, one electron, fixed lattice = 0.4000 eV
Restricted energy, same case = 0.5750 eV
Restricted error = 0.1750 eV = 0.006431 hartree
Weight empty = 0.250, single = 0.500, double = 0.250 (no unit)
Polarisation 0.0000 (no unit): energy = 0.5750 eV
Polarisation 0.3333 (no unit): energy = 0.5556 eV
Polarisation 0.7573 (no unit): energy = 0.4746 eV
Polarisation 1.0000 (no unit): energy = 0.4000 eV
Restricted level at one electron = 0.7500 eV
Relaxation energy R = 0.1000 eV
Neutral displacement: exact 0.2000, restricted 0.2000 angstrom
Neutral formation energy, exact = 2.3000 eV
Neutral formation energy, restricted = 2.4750 eV
Level (+/0): exact 0.3000, restricted 0.4750 eV
Level (0/-): exact 0.8000, restricted 0.6250 eV
Level spacing: exact 0.5000, restricted 0.1500 eV
Softer lattice: K = 2.50 eV/angstrom^2, R = 0.2000 eV
Softer lattice spacing: exact 0.3000, restricted -0.0500 eV
Host orbitals: filled -3.00, empty 4.00 eV
Host coupling V = 0.50 eV: error = 0.1625 eV, restricted site occupation = 0.9947 electrons
Host coupling V = 1.00 eV: error = 0.1321 eV, restricted site occupation = 0.9837 electrons
Second-order change at V = 0.50 eV: -0.0132 eV
Defect coupling t = 0.020 eV: error per defect = 0.1561 eV
Temperature = 1000 K; thermal energy kT = 0.0862 eV
Spin-entropy term in free energy = -0.0597 eV
Neutral concentration too low by factor 7.62 (no unit)
```
